**The result under comment.** A half-space $x>0$ holds dopant at uniform concentration $C_0$ when the anneal starts at $t=0$. The depth $x$ is measured from the surface into the solid, $D$ is a constant diffusivity, and $h$ is a constant surface transfer coefficient with the dimension of a velocity. The statement has three lines.

(a) $C_t=D\,C_{xx}$ for $x>0$, with $C(x,0)=C_0$, $C$ bounded, and $D\,C_x=h\,C$ at $x=0$.

(b) With $H=h/D$, $z=x/(2\sqrt{Dt})$ and $u=H\sqrt{Dt}$,

$$\frac{C}{C_0}=\operatorname{erf}z+e^{Hx+u^2}\operatorname{erfc}(z+u).$$

(c) The dose lost per unit area is

$$Q=\frac{C_0}{H}\left[e^{u^2}\operatorname{erfc}u-1+\frac{2u}{\sqrt\pi}\right].$$

Subscripts $x$ and $t$ denote derivatives. The model system is phosphorus leaving uncapped Ge at 600 °C.

## Comments on line (a)

**Why the sign is plus.** Fick's law gives the flux along $+x$ as $-D\,C_x$. The flux leaving the solid runs along $-x$, so it is $+D\,C_x(0,t)$. Setting it equal to a first-order loss $hC(0,t)$ gives the boundary condition. With the opposite sign, $H$ becomes $-H$ and the surface value in (b) becomes $C_0e^{u^2}\operatorname{erfc}(-u)$. Both factors after $C_0$ exceed 1 for $u>0$, so dopant would pile up at the surface instead of leaving.

**What $1/H$ measures.** The condition reads $C(0,t)/C_x(0,t)=1/H$. The tangent to the profile at the surface therefore reaches zero at a distance $1/H$ outside the solid, at every $t>0$.

**The corner at $x=0$, $t=0$.** The initial profile has zero slope, while the boundary condition asks for the slope $HC_0$. The two do not conflict, because the condition is imposed for $t>0$. The concentration is continuous at the corner, since (b) gives $C(0,t)\to C_0$ as $t\to0$. The slope is discontinuous there.

## Route A: Laplace transform in time

**A1. The transformed problem.** Let $\hat C(x,p)=\int_0^\infty e^{-pt}C\,dt$ and $q=\sqrt{p/D}$. The diffusion equation becomes

$$p\hat C-C_0=D\,\hat C_{xx}.$$

Its solutions are $C_0/p+Ae^{-qx}+Be^{qx}$, and boundedness in $x$ requires $B=0$. The surface condition $\hat C_x=H\hat C$ then reads $-qA=H(C_0/p+A)$, so

$$\frac{\hat C}{C_0}=\frac1p-\frac{H}{q+H}\,\frac{e^{-qx}}{p}.$$

**A2. Splitting off the error function.** Write $H/(q+H)=1-q/(q+H)$ and use $p=Dq^2$:

$$\frac{\hat C}{C_0}=\frac{1-e^{-qx}}{p}+\hat E,\qquad \hat E=\frac{e^{-qx}}{Dq(q+H)}.$$

**A3. The transform pairs.** One standard pair is enough, for $x>0$:

$$\sqrt{\frac{D}{\pi t}}\,e^{-x^2/4Dt}\;\longleftrightarrow\;\frac{e^{-qx}}{q}.$$

Applying $-\partial_x$ to both sides gives

$$\frac{x}{2\sqrt{\pi D}\,t^{3/2}}\,e^{-x^2/4Dt}\;\longleftrightarrow\;e^{-qx}.$$

Integrating the first pair from $x$ to infinity and dividing by $D$ gives $\operatorname{erfc}z\leftrightarrow e^{-qx}/p$. The first term in A2 therefore inverts to $1-\operatorname{erfc}z=\operatorname{erf}z$.

**A4. Removing the square root from the denominator.** Multiply numerator and denominator of $\hat E$ by $q-H$. Since $D(q^2-H^2)=p-H^2D$,

$$\hat E=\frac{1}{p-H^2D}\left(1-\frac Hq\right)e^{-qx}.$$

At $p=H^2D$ the numerator vanishes too, so the apparent pole is removable. For $\operatorname{Re}p>H^2D$ the first factor is the transform of $e^{H^2Dt}$. The rest is the transform of

$$g(x,t)=\left[\frac{x}{2\sqrt{\pi D}\,t^{3/2}}-H\sqrt{\frac{D}{\pi t}}\right]e^{-x^2/4Dt}.$$

The convolution theorem gives

$$E(x,t)=e^{H^2Dt}\int_0^t e^{-H^2Dt'}g(x,t')\,dt'.$$

**A5. The integrand is a perfect derivative.** Put $w(t)=x/(2\sqrt{Dt})+H\sqrt{Dt}$, which is $z+u$. Its square is

$$w^2=\frac{x^2}{4Dt}+Hx+H^2Dt.$$

The exponentials under the integral thus combine to $e^{Hx}e^{-w^2}$. The square bracket in $g$ equals $-(2/\sqrt\pi)\,dw/dt$. Hence

$$e^{-H^2Dt}g=\frac{d}{dt}\left[e^{Hx}\operatorname{erfc}w(t)\right].$$

For $x>0$, $w\to\infty$ as $t\to0$, and the lower limit contributes nothing. This leaves $E=e^{Hx+u^2}\operatorname{erfc}(z+u)$. Adding $\operatorname{erf}z$ gives (b) for $x>0$, and continuity gives it at $x=0$.

**A6. The dose from the surface flux.** The surface value is $C(0,t)=C_0e^{u^2}\operatorname{erfc}u$. With $\tau=H^2Dt'$ the time integral of $hC(0,t')$ is

$$Q=\frac{C_0}{H}\int_0^{u^2}e^{\tau}\operatorname{erfc}\sqrt\tau\,d\tau.$$

The derivative of $\operatorname{erfc}\sqrt\tau$ is $-e^{-\tau}/\sqrt{\pi\tau}$. Integration by parts gives

$$\int_0^{u^2}e^{\tau}\operatorname{erfc}\sqrt\tau\,d\tau=\left[e^\tau\operatorname{erfc}\sqrt\tau\right]_0^{u^2}+\int_0^{u^2}\frac{d\tau}{\sqrt{\pi\tau}}.$$

The last integral is $2u/\sqrt\pi$, and (c) follows.

## Route B: an image profile outside the solid

**B1. The idea.** Replace the half-space by a whole line without a boundary. Keep $f=C_0$ for $x>0$ and choose the initial profile $f$ for $x<0$ so that the surface condition holds at $x=0$ for all $t>0$. The part at $x<0$ is a mathematical device and may be negative. The whole-line solution is

$$c(x,t)=\int_{-\infty}^{\infty}f(y)\,G(x-y,t)\,dy,\qquad G(x,t)=\frac{e^{-x^2/4Dt}}{\sqrt{4\pi Dt}}.$$

**B2. The choice of image.** If $f$ is continuous and bounded, integration by parts moves the derivative from $G$ to $f$:

$$c-\frac{c_x}{H}=\int_{-\infty}^{\infty}\left[f(y)-\frac{f'(y)}{H}\right]G(x-y,t)\,dy.$$

At $x=0$ the kernel is even in $y$. The integral vanishes there if the bracket is odd. The bracket equals $C_0$ for $y>0$, so it has to equal $-C_0$ for $y<0$:

$$f-\frac{f'}{H}=-C_0\quad\Rightarrow\quad f=-C_0+Ke^{Hy},\qquad y<0.$$

**B3. Why $K=2C_0$.** Every $K$ satisfies the differential equation, so continuity has to select one. A jump $2C_0-K$ in $f$ at $y=0$ would add $(2C_0-K)\,G(x,t)$ to $c_x$. The surface condition would then fail by an amount proportional to $G(0,t)$, which is not zero. Hence $K=2C_0$ and

$$f(y)=C_0\left(2e^{Hy}-1\right),\qquad y<0.$$

**B4. Evaluating the integral.** The constants $C_0$ on the right and $-C_0$ on the left contribute

$$\frac{C_0}{2}(1+\operatorname{erf}z)-\frac{C_0}{2}(1-\operatorname{erf}z)=C_0\operatorname{erf}z.$$

In the exponential part put $y=-s$:

$$\frac{C_0}{\sqrt{\pi Dt}}\int_0^\infty e^{-Hs-(x+s)^2/4Dt}\,ds.$$

With $v=(x+s)/(2\sqrt{Dt})+u$ the exponent is $Hx+u^2-v^2$, and $ds=2\sqrt{Dt}\,dv$. The integral runs from $v=z+u$ to infinity, so this part is $C_0e^{Hx+u^2}\operatorname{erfc}(z+u)$. The sum is (b).

**B5. Why the constructed solution is the required one.** Let $d$ be the difference of two solutions of (a). Suppose that $d\,d_x\to0$ at large depth, and that $\int_0^\infty d^2dx$ is finite and tends to zero as $t\to0$. Multiplying $d_t=D\,d_{xx}$ by $d$ and integrating gives

$$\frac12\frac{d}{dt}\int_0^\infty d^2\,dx=-h\,d(0,t)^2-D\int_0^\infty d_x^2\,dx\le0.$$

A non-negative quantity that starts at zero and cannot grow stays zero. The two solutions coincide.

**B6. The dose from the missing area.** Integrating the diffusion equation over depth shows that $\int_0^\infty(C_0-C)\,dx$ grows at the rate $hC(0,t)$. The missing area is therefore the dose lost:

$$Q=C_0\int_0^\infty\left[\operatorname{erfc}z-e^{Hx+u^2}\operatorname{erfc}(z+u)\right]dx.$$

The first term integrates to $2\sqrt{Dt/\pi}$. For the second, integrate by parts with $e^{Hx}$ as the factor to be integrated. Because $Hx=2zu$, the product $e^{Hx+u^2}e^{-(z+u)^2}$ reduces to $e^{-z^2}$, and

$$\int_0^\infty e^{Hx+u^2}\operatorname{erfc}(z+u)\,dx=\frac1H\left[-e^{u^2}\operatorname{erfc}u+\frac{2}{\sqrt\pi}\int_0^\infty e^{-z^2}dz\right].$$

The boundary term at infinity vanishes, since $\operatorname{erfc}(z+u)\le e^{-(z+u)^2}$ bounds it by $e^{-z^2}$. The last term in the bracket is 1. Subtraction gives (c) again, this time from the profile at one instant instead of the surface history.

## What each route assumes

**Shared premises.** Both routes use the same physical problem: a fixed surface, a half-space of unlimited depth, $D$ independent of position and concentration, loss of first order in the surface concentration, and no return flux from the ambient. They also take $h$ and $D$ as positive constants during the anneal.

**Route A.** The Laplace transform of $C$ must exist, and the depth derivatives must commute with the time integral. Boundedness at large depth removes $e^{qx}$. The return to the time domain uses the uniqueness of the inverse transform for continuous functions. Constant $h$ enters when the transform of $hC(0,t)$ is written as $h\hat C(0,p)$. The uniform start enters through the particular solution $C_0/p$.

**Route B.** The diffusion equation must have the translation-invariant kernel $G$ on the extended line. Constant $H$ enters through the image, which is fixed once at $t=0$ and has to serve all later times. The uniform start enters through the constant $-C_0$ on the right of the equation for $f$. Uniqueness is a separate step, with the decay conditions stated in B5.

**A ramp that both routes admit.** Let $D$ and $h$ vary in time while $H=h/D$ stays constant. With $\theta=\int_0^tD\,dt'$, line (a) becomes $C_\theta=C_{xx}$ with $C_x=HC$ at the surface. Lines (b) and (c) then hold with $Dt$ replaced by $\theta$.

## Comments on line (c)

**Reading the product $e^{u^2}\operatorname{erfc}u$.** One factor grows without bound while the other tends to zero. Shifting the variable in the definition of erfc gives a form without that competition:

$$e^{u^2}\operatorname{erfc}u=\frac{2}{\sqrt\pi}\int_0^\infty e^{-s^2-2us}\,ds.$$

The right-hand side falls steadily from 1 as $u$ grows from 0. Replacing $e^{-s^2}$ by 1 shows that it lies below $1/(u\sqrt\pi)$ for $u>0$.

**Two ceilings on the loss.** The surface concentration does not exceed $C_0$, so $Q\le hC_0t$. Since $e^{u^2}\operatorname{erfc}u\le1$, line (c) also gives $Q\le2C_0\sqrt{Dt/\pi}$, the loss to a surface held at zero concentration. The two ceilings cross at $t=4D/(\pi h^2)$.

**Short anneals.** Expanding the bracket of (c) about $u=0$ gives

$$Q=\frac{C_0}{H}\left[u^2-\frac{4u^3}{3\sqrt\pi}+\dots\right].$$

The terms of order 1 and $u$ cancel. The leading term is $C_0H\,Dt=hC_0t$, the first ceiling.

**Long anneals.** The loss falls short of the second ceiling by $(C_0/H)(1-e^{u^2}\operatorname{erfc}u)$. As $u\to\infty$ this shortfall tends to $C_0/H$, the dose initially held in a layer of thickness $1/H$.

**Numbers for the model layer.** Take the assumed values $D=$ 10⁻¹³ cm²/s, $h=$ 5 × 10⁻⁸ cm/s and $C_0=$ 10¹⁹ cm⁻³. The temperature of 600 °C enters through $D$ and $h$. Then $1/H=$ 20.0 nm, the time $D/h^2$ at which $u=1$ is 40.0 s, and the ceilings cross at 50.9 s.

| $t$ (s) | $u$ | $C(0,t)/C_0$ | $Q$ (cm⁻²) | $hC_0t$ (cm⁻²) | $2C_0\sqrt{Dt/\pi}$ (cm⁻²) |
|---|---|---|---|---|---|
| 10 | 0.500 | 0.616 | 3.60 × 10¹² | 5.00 × 10¹² | 1.13 × 10¹³ |
| 60 | 1.22 | 0.373 | 1.51 × 10¹³ | 3.00 × 10¹³ | 2.76 × 10¹³ |
| 600 | 3.87 | 0.141 | 7.02 × 10¹³ | 3.00 × 10¹⁴ | 8.74 × 10¹³ |

In the first row the lower ceiling is set by the surface step, and in the last row by diffusion. The ratio of $Q$ to the diffusion ceiling rises from 0.319 to 0.803 down the table. In the last row the shortfall from that ceiling is 0.859 of its limit $C_0/H$. These values belong to the model with its assumed $D$, $h$ and $C_0$.